\section*{Gil--Bernabeu bound and test for a nondepolarising Mueller matrix}

\subsection*{Statement}

Let $\sigma_0$ be the $2\times2$ unit matrix and
\begin{equation}
\sigma_1=\begin{pmatrix}1&0\\0&-1\end{pmatrix},\quad
\sigma_2=\begin{pmatrix}0&1\\1&0\end{pmatrix},\quad
\sigma_3=\begin{pmatrix}0&-i\\i&0\end{pmatrix}.
\label{pauli}
\end{equation}
A complex $2\times2$ Jones matrix $J$ has the Mueller matrix $M(J)$ with elements
\begin{equation}
m_{ab}(J)=\tfrac12\operatorname{Tr}\!\left(\sigma_a J\sigma_b J^\dagger\right),\qquad a,b=0,1,2,3 .
\label{mueller}
\end{equation}
Let $M$ be a mixture of finitely many Jones systems with nonnegative weights,
\begin{equation}
M=\sum_k w_k M(J_k),\qquad w_k\ge 0 .
\label{mixture}
\end{equation}
Then
\begin{equation}
\boxed{\;\operatorname{Tr}(M^{\mathsf T}M)\le 4m_{00}^2\;}
\label{bound}
\end{equation}
and equality holds if and only if $M=M(J)$ for a single Jones matrix $J$. Such an $M$ is called nondepolarising. The $J_k$ may attenuate or amplify, since no limit is set on their size.

The test for a given real $4\times4$ matrix has two parts. First, $M$ has the form \eqref{mixture} if and only if the Hermitian $4\times4$ matrix
\begin{equation}
H(M)=\tfrac12\sum_{a,b} m_{ab}\,\sigma_a\otimes\sigma_b^{*}
\label{H}
\end{equation}
has no negative eigenvalue. Second, if this is so, $M$ is nondepolarising exactly when \eqref{bound} is an equality.

\subsection*{Conventions}

The field $E=(E_p,E_s)^{\mathsf T}$ has the time factor $e^{-i\omega t}$. Its coherency matrix is $\Phi=\langle EE^\dagger\rangle$, and its Stokes parameters are $S_a=\operatorname{Tr}(\sigma_a\Phi)$, so that $S_3=2\operatorname{Im}\langle E_p^*E_s\rangle$. The matrices $\sigma_a$ are Hermitian and obey $\operatorname{Tr}(\sigma_a\sigma_b)=2\delta_{ab}$. They are therefore a basis of the four-dimensional space of $2\times2$ matrices, and every such matrix $X$ is
\begin{equation}
X=\tfrac12\sum_a \sigma_a\operatorname{Tr}(\sigma_aX).
\label{expand}
\end{equation}
In particular $\Phi=\frac12\sum_b S_b\sigma_b$. A Jones system turns $\Phi$ into $J\Phi J^\dagger$, hence
\begin{equation}
S_a'=\operatorname{Tr}(\sigma_aJ\Phi J^\dagger)=\sum_b m_{ab}(J)S_b ,
\end{equation}
which confirms \eqref{mueller}. The elements are real, because the trace of a product of two Hermitian matrices is real. When the outputs of several systems add without interference, their Stokes parameters add, and \eqref{mixture} follows.

\subsection*{Proof of the bound}

\paragraph{Step 1: two trace rules.} Multiplying \eqref{expand} by a matrix $Y$ and taking the trace gives
\begin{equation}
\sum_a\operatorname{Tr}(\sigma_aX)\operatorname{Tr}(\sigma_aY)=2\operatorname{Tr}(XY).
\label{rule1}
\end{equation}
Since \eqref{expand} holds for every $X$, comparing the coefficients of its elements gives $\sum_a(\sigma_a)_{ij}(\sigma_a)_{kl}=2\delta_{il}\delta_{jk}$. Multiplication by $X_{jk}$ and summation over $j$ and $k$ yields
\begin{equation}
\sum_b\sigma_bX\sigma_b=2\operatorname{Tr}(X)\,\sigma_0 .
\label{rule2}
\end{equation}

\paragraph{Step 2: the product of two Mueller matrices.} For Jones matrices $J$ and $K$, \eqref{mueller} gives
\begin{equation}
\operatorname{Tr}\!\left[M(J)^{\mathsf T}M(K)\right]
=\tfrac14\sum_{a,b}\operatorname{Tr}(\sigma_aJ\sigma_bJ^\dagger)
\operatorname{Tr}(\sigma_aK\sigma_bK^\dagger).
\end{equation}
The sum over $a$ is done with \eqref{rule1}, and the sum over $b$ with \eqref{rule2} for $X=J^\dagger K$:
\begin{equation}
\begin{aligned}
\operatorname{Tr}\!\left[M(J)^{\mathsf T}M(K)\right]
&=\tfrac12\sum_b\operatorname{Tr}\!\left(J\sigma_bJ^\dagger K\sigma_bK^\dagger\right)\\
&=\operatorname{Tr}(J^\dagger K)\operatorname{Tr}(JK^\dagger)
=\left|\operatorname{Tr}(J^\dagger K)\right|^2 .
\end{aligned}
\label{product}
\end{equation}
The last equality holds because $\operatorname{Tr}(JK^\dagger)=\operatorname{Tr}(K^\dagger J)$ is the complex conjugate of $\operatorname{Tr}(J^\dagger K)$. Also, \eqref{mueller} with $a=b=0$ reads
\begin{equation}
2m_{00}(J)=\operatorname{Tr}(J^\dagger J).
\label{m00}
\end{equation}

\paragraph{Step 3: the deficit of a mixture.} Insert \eqref{mixture} into both sides of \eqref{bound} and use \eqref{product} and \eqref{m00}. The difference is
\begin{equation}
4m_{00}^2-\operatorname{Tr}(M^{\mathsf T}M)
=\sum_{k,l}w_kw_l\,G_{kl},
\label{deficit}
\end{equation}
\begin{equation}
G_{kl}=\operatorname{Tr}(J_k^\dagger J_k)\operatorname{Tr}(J_l^\dagger J_l)-\left|\operatorname{Tr}(J_k^\dagger J_l)\right|^2 .
\end{equation}
List the four elements of $J_k$ as a vector $x$ and those of $J_l$, in the same order, as a vector $y$. Then $\operatorname{Tr}(J_k^\dagger J_l)=\sum_\mu x_\mu^*y_\mu$, and
\begin{equation}
G_{kl}=\sum_{\mu<\nu}\left|x_\mu y_\nu-x_\nu y_\mu\right|^2 .
\label{lagrange}
\end{equation}
To verify this, write the right side as half the sum over all $\mu,\nu$ and expand the square. The two squared terms give $\sum_\mu|x_\mu|^2\sum_\nu|y_\nu|^2$ together, and the cross terms give $-|\sum_\mu x_\mu^*y_\mu|^2$. Every term of \eqref{deficit} is thus nonnegative, which proves \eqref{bound}.

\paragraph{Step 4: equality.} Suppose that \eqref{bound} is an equality. Then $G_{kl}=0$ for every pair with positive weights. If all $J_k$ of positive weight vanish, then $M=0=M(0)$. Otherwise choose one that does not vanish, call it $J_1$, and let $x_\mu\ne0$ be one of its elements. For any other $J_l$ of positive weight, \eqref{lagrange} requires $y_\nu=(y_\mu/x_\mu)x_\nu$ for all $\nu$, so $J_l=c_lJ_1$ with a complex number $c_l$. By \eqref{mueller}, $M(c_lJ_1)=|c_l|^2M(J_1)$, and with $c_1=1$
\begin{equation}
M=\sum_l w_l|c_l|^2M(J_1)=M(J),\qquad
J=\Bigl(\sum_l w_l|c_l|^2\Bigr)^{1/2}J_1 .
\end{equation}
Conversely, if $M=M(J)$, then \eqref{product} with $K=J$ and \eqref{m00} give $\operatorname{Tr}(M^{\mathsf T}M)=[\operatorname{Tr}(J^\dagger J)]^2=4m_{00}^2$. This completes the proof.

\subsection*{Proof of the mixture criterion}

Let $e_{jl}$ be the matrix with 1 at position $(j,l)$ and 0 elsewhere. By \eqref{expand}, $e_{jl}=\frac12\sum_b(\sigma_b)_{lj}\sigma_b$ and $J\sigma_bJ^\dagger=\sum_a m_{ab}(J)\sigma_a$. The element $(i,k)$ of $Je_{jl}J^\dagger$ is therefore
\begin{equation}
J_{ij}J_{kl}^*=\tfrac12\sum_{a,b}m_{ab}(J)(\sigma_a)_{ik}(\sigma_b^*)_{jl}
=H(M(J))_{(ij),(kl)} .
\label{outer}
\end{equation}
So $H(M(J))=vv^\dagger$, where $v$ lists $J$ row by row. For a mixture, linearity gives $H(M)=\sum_kw_kv_kv_k^\dagger$, which has no negative eigenvalue.

For the converse, let $H(M)=\sum_r\lambda_rv_rv_r^\dagger$ be the spectral decomposition with all $\lambda_r\ge0$, and arrange each $v_r$ as a Jones matrix $V_r$. By \eqref{outer}, $H(M)=H\bigl(\sum_r\lambda_rM(V_r)\bigr)$. The sixteen matrices $\sigma_a\otimes\sigma_b^*$ are mutually orthogonal under the trace and hence linearly independent, so $M=\sum_r\lambda_rM(V_r)$. This has the form \eqref{mixture}.

The same orthogonality, with $\operatorname{Tr}[(\sigma_a\otimes\sigma_b^*)(\sigma_c\otimes\sigma_d^*)]=4\delta_{ac}\delta_{bd}$, gives
\begin{equation}
\operatorname{Tr}H=2m_{00},\qquad \operatorname{Tr}H^2=\operatorname{Tr}(M^{\mathsf T}M).
\label{traces}
\end{equation}

\subsection*{Consequences}

\paragraph{The premise cannot be dropped.} The matrix $D=\operatorname{diag}(1,1,1,-1)$ reverses $S_3$ and keeps $S_0$ and $S_1^2+S_2^2+S_3^2$, so it turns every physical Stokes vector into a physical one. It satisfies $\operatorname{Tr}(D^{\mathsf T}D)=4=4d_{00}^2$. Yet $H(D)$ has the eigenvalues $-1,1,1,1$. Hence $D$ is no mixture of Jones systems, and no single Jones matrix represents it, although \eqref{bound} is an equality.

\paragraph{Recovery of the Jones matrix.} If $M=M(J)\neq0$, choose $(kl)$ with $H_{(kl),(kl)}=|J_{kl}|^2>0$. Equation \eqref{outer} then gives
\begin{equation}
\frac{H_{(ij),(kl)}}{\sqrt{H_{(kl),(kl)}}}=J_{ij}\,\frac{J_{kl}^*}{|J_{kl}|},
\end{equation}
which is $J$ up to one common phase factor.

\paragraph{Depolarisation index.} For a mixture $M\ne0$, \eqref{m00} implies $m_{00}>0$. Define
\begin{equation}
P=\sqrt{\frac{\operatorname{Tr}(M^{\mathsf T}M)-m_{00}^2}{3m_{00}^2}},\qquad
g=1-\frac{\operatorname{Tr}(M^{\mathsf T}M)}{4m_{00}^2}.
\end{equation}
The trace is the sum of all $m_{ab}^2$ and is at least $m_{00}^2$. With \eqref{bound} this gives $0\le P\le1$, and $P=1$ holds exactly for a nondepolarising matrix. Substitution gives $P^2=1-\frac43g$.

\subsection*{Illustration: a model rough metal film at 400 nm}

An opaque model metal film in vacuum is lit at a vacuum wavelength of 400 nm and at $\theta_0=60^\circ$ from its mean normal. Its refractive index at this wavelength is assumed to be $n=0.5+5i$. The roughness is modelled by three groups of plane facets whose normals lie in the plane of incidence. Group 1 is tilted towards the source by an assumed angle $\delta=10^\circ$, group 2 is level, and group 3 is tilted away by $\delta$. The local angles of incidence are thus $\theta_0-\delta$, $\theta_0$ and $\theta_0+\delta$. Groups 1 and 3 each receive an assumed fraction $w_1=w_3=0.25$ of the incident power, and group 2 receives $w_2=1-2w_1$.

Each ray is assumed to reflect once, as from a plane half-space. The collecting optics is assumed to bring all three beams to the analyser with their $p$ and $s$ axes aligned and their polarisation unchanged. The beams are assumed to add without interference, so \eqref{mixture} applies.

For each beam the directions $p$, $s$ and propagation form a right-handed triad, with $s$ common to incident and reflected light. With $\varepsilon=n^2$ and $q_k=\sqrt{\varepsilon-\sin^2\theta_k}$, $\operatorname{Im}q_k>0$, the Fresnel coefficients are
\begin{equation}
r_{p,k}=\frac{\varepsilon\cos\theta_k-q_k}{\varepsilon\cos\theta_k+q_k},\qquad
r_{s,k}=\frac{\cos\theta_k-q_k}{\cos\theta_k+q_k},
\end{equation}
and $J_k=\operatorname{diag}(r_{p,k},r_{s,k})$. The computed values are:

\begin{center}
\begin{tabular}{cccccc}
$k$ & $\theta_k$ (deg) & $|r_{p,k}|^2$ & $|r_{s,k}|^2$ & $\operatorname{Re}(r_{p,k}r_{s,k}^*)$ & $\operatorname{Im}(r_{p,k}r_{s,k}^*)$\\
\hline
1 & $50$ & $0.890$ & $0.953$ & $-0.864$ & $-0.319$\\
2 & $60$ & $0.867$ & $0.963$ & $-0.769$ & $-0.493$\\
3 & $70$ & $0.835$ & $0.975$ & $-0.537$ & $-0.725$
\end{tabular}
\end{center}

Define the averages
\begin{equation}
X_p=\sum_kw_k|r_{p,k}|^2,\qquad X_s=\sum_kw_k|r_{s,k}|^2,\qquad
C=\sum_kw_kr_{p,k}r_{s,k}^* .
\end{equation}
Equation \eqref{mueller} then gives the nonzero elements
\begin{equation}
\begin{aligned}
m_{00}&=m_{11}=\tfrac12(X_p+X_s), & m_{01}&=m_{10}=\tfrac12(X_p-X_s),\\
m_{22}&=m_{33}=\operatorname{Re}C, & m_{23}&=-m_{32}=\operatorname{Im}C .
\end{aligned}
\end{equation}
Their values are $m_{00}=0.9142$, $m_{01}=-0.04926$, $m_{22}=-0.7348$ and $m_{23}=-0.5077$. Summing the squares and using $m_{00}^2-m_{01}^2=X_pX_s$,
\begin{equation}
4m_{00}^2-\operatorname{Tr}(M^{\mathsf T}M)=2\left(X_pX_s-|C|^2\right)=0.07098.
\end{equation}
The two sides of the bound are
\begin{equation}
\operatorname{Tr}(M^{\mathsf T}M)=3.2717\;<\;4m_{00}^2=3.3427,
\end{equation}
so $g=0.02124$ and $P=0.9857$.

The matrix $H$ provides a second route. By \eqref{outer} its nonzero elements form the block
\begin{equation}
\begin{pmatrix}X_p&C\\C^*&X_s\end{pmatrix},
\end{equation}
with eigenvalues $\lambda_1=1.809$ and $\lambda_2=0.01962$. Neither is negative, as a mixture requires. By \eqref{traces} the deficit is $(\lambda_1+\lambda_2)^2-\lambda_1^2-\lambda_2^2=2\lambda_1\lambda_2=0.07098$, in agreement with the value above.

Each facet group alone has $g=0$ and is nondepolarising. Their mixture has $g>0$, so no single Jones matrix represents the model film under this collection.